**Parallel shielding of a linear closed-shell molecule as a ground-state expectation value**

The program tests $\sigma_\parallel=(\alpha^2/2)\langle0|\sum_i(x_i^2+y_i^2)/r_{iN}^3|0\rangle$, where $\alpha$ is the fine-structure constant, $z$ the molecular axis and $r_{iN}$ the distance of electron $i$ from the shielded nucleus $N$. The model has two fictitious nuclei and two interacting electrons, diagonalized completely in a finite Gaussian basis. The program asserts that the total $L_z$ annihilates the ground state, while a single $l_z$ and the nuclear operator $\sum_i l_{iz}/r_{iN}^3$ do not. It asserts that the parallel paramagnetic sum over states vanishes, also for a gauge origin off the axis. The shielding is computed a second time from the current in a finite magnetic field, and the two results must agree for parallel and perpendicular fields. The output gives 32.08 ppm for the parallel component by both routes, and, in this basis with the gauge origin at $N$, 32.22 ppm for the perpendicular one, which includes a paramagnetic term of −4.19 ppm. Further assertions show that an off-axis charge restores the $zz$ paramagnetic term and that spin–orbit coupling admixes components which $L_z$ does not annihilate.

## Numerical verification

```python
"""
Parallel nuclear magnetic shielding of a linear closed-shell molecule.
Result under test: for a nonrelativistic Sigma ground state |0>,
    sigma_parallel = (alpha^2/2) <0| sum_i (x_i^2 + y_i^2)/r_iN^3 |0>,
because the total L_z annihilates |0> and the paramagnetic term is zero.
alpha: fine-structure constant; z: molecular axis; r_iN: distance of
electron i from the shielded nucleus N, which lies at the coordinate origin.
Atomic units are used inside; shieldings are in ppm.
Model: two fictitious nuclei and two interacting electrons, solved by full
diagonalization in a finite Gaussian basis. A two-electron spatial state is
a matrix C[p, q], the amplitude of orbital p (electron 1), q (electron 2).
"""
import numpy as np
from scipy.constants import fine_structure
from scipy.linalg import eigh
from pyscf import gto

charge_N, charge_other, bond = 1.2, 0.8, 1.6
s_exponents = [0.15, 0.5, 1.5, 5.0, 20.0]
p_exponents = [0.3, 1.0, 3.0]
ppm = 1e6 * fine_structure**2

# The symbol H only marks the centres of the basis functions; the nuclear
# charges of the model enter through the attraction integrals below.
shells = [[0, [a, 1.0]] for a in s_exponents]
shells += [[1, [a, 1.0]] for a in p_exponents]
mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, bond)]],
            unit="Bohr", basis={"H": shells}, verbose=0)


def inverse_distance(position):
    with mol.with_rinv_origin(position):
        return mol.intor("int1e_rinv")


overlap = mol.intor("int1e_ovlp")
kinetic = mol.intor("int1e_kin")
attraction = (-charge_N * inverse_distance((0.0, 0.0, 0.0))
              - charge_other * inverse_distance((0.0, 0.0, bond)))
s_val, s_vec = np.linalg.eigh(overlap)
X = s_vec @ np.diag(s_val**-0.5) @ s_vec.T
n = len(X)
eri = mol.intor("int2e").reshape(n, n, n, n)
eri = np.einsum("abcd,ap,bq,cr,ds->pqrs", eri, X, X, X, X, optimize=True)
repulsion = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
unit = np.eye(n)


def pair_hamiltonian(one_body):
    h = X.T @ one_body @ X
    return np.kron(h, unit) + np.kron(unit, h) + repulsion


# Spherical quadrature grid centred on the shielded nucleus.
t, wt = np.polynomial.legendre.leggauss(140)
t, wt = (t + 1) / 2, wt / 2
radius = 12 * t**2
w_radius = 24 * t * wt * radius**2
u, wu = np.polynomial.legendre.leggauss(64)
phi = 2 * np.pi * np.arange(8) / 8 + 0.1
rr, uu, pp = np.meshgrid(radius, u, phi, indexing="ij")
rho = rr * np.sqrt(1 - uu**2)
xyz = np.array([(rho * np.cos(pp)).ravel(), (rho * np.sin(pp)).ravel(),
                (rr * uu).ravel()])
weight = (w_radius[:, None, None] * wu[None, :, None]
          * np.full(8, 2 * np.pi / 8)[None, None, :]).ravel()
inv_r3 = rr.ravel()**-3
values = mol.eval_gto("GTOval_sph_deriv1", np.ascontiguousarray(xyz.T))
ao, grad = values[0], values[1:4]

grid_overlap = ao.T @ (weight[:, None] * ao)
grid_kinetic = 0.5 * sum(g.T @ (weight[:, None] * g) for g in grad)
assert np.abs(grid_overlap - overlap).max() < 1e-7
assert np.abs(grid_kinetic - kinetic).max() < 1e-6


def rotation(axis, origin, factor):
    """Real matrix M of factor*((r-origin) x nabla); the operator is -i M."""
    a, b = (axis + 1) % 3, (axis + 2) % 3
    turned = ((xyz[a] - origin[a])[:, None] * grad[b]
              - (xyz[b] - origin[b])[:, None] * grad[a])
    return X.T @ (ao.T @ ((weight * factor)[:, None] * turned)) @ X


def on_pair(M, C):
    """Action of the sum of a one-electron operator over both electrons."""
    return M @ C + C @ M.T


def paramagnetic(energies, states, L, P):
    """Explicit sum over all excited states of the pair, in ppm."""
    C = states[:, 0].reshape(n, n)
    a = states.T @ on_pair(L, C).ravel()
    b = states.T @ on_pair(P, C).ravel()
    return ppm * np.sum(a[1:] * b[1:] / (energies[0] - energies[1:]))


def diamagnetic_mean(C, axis, origin):
    """Ground-state mean of the field-moment cross term, in 1/bohr."""
    shifted = xyz - np.asarray(origin)[:, None]
    f = (np.sum(shifted * xyz, axis=0) - shifted[axis] * xyz[axis]) * inv_r3
    D = X.T @ (ao.T @ ((weight * f)[:, None] * ao)) @ X
    return 2 * np.sum(C * (D @ C))


# Ground state and shielding from the derived formulas.
energies, states = eigh(pair_hamiltonian(kinetic + attraction))
C0 = states[:, 0].reshape(n, n)
assert np.abs(C0 - C0.T).max() < 1e-8       # spatially symmetric: a singlet
assert energies[1] - energies[0] > 0.01     # nondegenerate
at_N = (0.0, 0.0, 0.0)
ones = np.ones_like(inv_r3)
Lx, Lz = rotation(0, at_N, ones), rotation(2, at_N, ones)
Px, Pz = rotation(0, at_N, inv_r3), rotation(2, at_N, inv_r3)
norm_total = np.linalg.norm(on_pair(Lz, C0))
norm_single = np.linalg.norm(Lz @ C0)
norm_nuclear = np.linalg.norm(on_pair(Pz, C0))
assert norm_total < 1e-7
assert norm_single > 1e-3 and norm_nuclear > 1e-3

mean_par = diamagnetic_mean(C0, 2, at_N)
mean_perp = diamagnetic_mean(C0, 0, at_N)
dia_par, dia_perp = ppm / 2 * mean_par, ppm / 2 * mean_perp
para_par = paramagnetic(energies, states, Lz, Pz)
para_perp = paramagnetic(energies, states, Lx, Px)
assert abs(para_par) < 1e-5
assert abs(para_perp) > 0.1


# Shielding from its definition: the nuclear moment coupled to the current
# of the ground state found by diagonalization in a finite magnetic field.
def finite_field(axis, field):
    e = np.eye(3)[axis]
    turn = np.cross(e, xyz.T).T
    A_field, A_moment = 0.5 * field * turn, turn * inv_r3
    kin = np.zeros((n, n), complex)
    coupling = np.zeros((n, n), complex)
    for k in range(3):
        momentum = -1j * grad[k] + A_field[k][:, None] * ao
        bra = momentum.conj().T
        kin += 0.5 * bra @ (weight[:, None] * momentum)
        coupling += bra @ ((weight * A_moment[k])[:, None] * ao)
    coupling = X.T @ (0.5 * (coupling + coupling.conj().T)) @ X
    kin = 0.5 * (kin + kin.conj().T)
    _, vec = eigh(pair_hamiltonian(kin + attraction),
                  subset_by_index=[0, 0])
    v, v0 = vec[:, 0], states[:, 0]
    C = v.reshape(n, n)
    shielding = ppm * 2 * np.sum(C.conj() * (coupling @ C)).real / field
    change = np.linalg.norm(v - v0 * (v0 @ v)) / field
    return shielding, change


field = 1e-3
direct_par, change_par = finite_field(2, field)
direct_perp, change_perp = finite_field(0, field)
# Remaining differences are of second order in the finite field.
assert abs(direct_par - dia_par) < 1e-3
assert abs(direct_perp - (dia_perp + para_perp)) < 1e-3
assert change_perp > 100 * change_par

# Gauge origin off the axis: L_z about it no longer annihilates |0>.
off_axis = (0.7, 0.0, 0.3)
Lz_off = rotation(2, off_axis, ones)
norm_off = np.linalg.norm(on_pair(Lz_off, C0))
para_off = paramagnetic(energies, states, Lz_off, Pz)
dia_off = ppm / 2 * diamagnetic_mean(C0, 2, off_axis)
assert norm_off > 0.1
assert abs(para_off) < 1e-5 and abs(dia_off - dia_par) < 1e-5

# An extra charge off the axis removes the axial symmetry.
extra_charge, extra_position = 0.5, (1.5, 0.0, 0.8)
bent = attraction - extra_charge * inverse_distance(extra_position)
e_bent, v_bent = eigh(pair_hamiltonian(kinetic + bent))
norm_bent = np.linalg.norm(on_pair(Lz, v_bent[:, 0].reshape(n, n)))
para_bent = paramagnetic(e_bent, v_bent, Lz, Pz)
assert norm_bent > 1e-3 and abs(para_bent) > 1e-2

# Spatial part that the x component of spin-orbit coupling at N admixes:
# antisymmetric (triplet), with axial angular momentum of magnitude one.
admixed = Px @ C0 - C0 @ Px.T
ratio_so = np.linalg.norm(on_pair(Lz, admixed)) / np.linalg.norm(admixed)
assert np.abs(admixed + admixed.T).max() < 1e-7
assert abs(ratio_so - 1) < 1e-6

print(f"charge of shielded nucleus N: {charge_N:.1f} e")
print(f"charge of other nucleus: {charge_other:.1f} e")
print(f"internuclear distance: {bond:.1f} bohr")
print("s exponents on each centre (bohr^-2):", s_exponents)
print("p exponents on each centre (bohr^-2):", p_exponents)
print(f"number of spatial basis functions: {n}")
print(f"electronic ground-state energy: {energies[0]:.6f} hartree")
print(f"alpha^2/2: {ppm / 2:.6f} ppm bohr")
print(f"norm of total L_z on |0>: {norm_total:.1e} hbar")
print(f"norm of one-electron l_z on |0>: {norm_single:.5f} hbar")
print(f"basis-projected norm of sum l_z/r_N^3 on |0>: {norm_nuclear:.5f} a.u.")
print(f"mean of sum (x^2+y^2)/r_N^3: {mean_par:.6f} bohr^-1")
print(f"parallel diamagnetic term: {dia_par:.4f} ppm")
print(f"parallel paramagnetic term: {para_par:.1e} ppm")
print(f"parallel shielding from current: {direct_par:.4f} ppm")
print(f"mean of sum (y^2+z^2)/r_N^3: {mean_perp:.6f} bohr^-1")
print(f"perpendicular diamagnetic term: {dia_perp:.4f} ppm")
print(f"perpendicular paramagnetic term: {para_perp:.4f} ppm")
print(f"perpendicular sum of terms: {dia_perp + para_perp:.4f} ppm")
print(f"perpendicular from current: {direct_perp:.4f} ppm")
print(f"finite field used: {field:.0e} a.u.")
print(f"state change / field, parallel, origin N: {change_par:.2e} a.u.")
print(f"state change / field, perpendicular, origin N: {change_perp:.2e} a.u.")
print("off-axis gauge origin (bohr):", off_axis)
print(f"basis-projected norm of L_z about it on |0>: {norm_off:.4f} hbar")
print(f"its parallel paramagnetic term: {para_off:.1e} ppm")
print(f"its parallel diamagnetic term: {dia_off:.4f} ppm")
print(f"extra off-axis charge: {extra_charge:.1f} e")
print("position of extra charge (bohr):", extra_position)
print(f"norm of L_z on that ground state: {norm_bent:.4f} hbar")
print(f"its zz paramagnetic term: {para_bent:.4f} ppm")
print(f"|L_z| of spin-orbit admixture: {ratio_so:.6f} hbar")
print("all good")
```

Running it gives:

```
charge of shielded nucleus N: 1.2 e
charge of other nucleus: 0.8 e
internuclear distance: 1.6 bohr
s exponents on each centre (bohr^-2): [0.15, 0.5, 1.5, 5.0, 20.0]
p exponents on each centre (bohr^-2): [0.3, 1.0, 3.0]
number of spatial basis functions: 28
electronic ground-state energy: -1.835842 hartree
alpha^2/2: 26.625677 ppm bohr
norm of total L_z on |0>: 2.9e-15 hbar
norm of one-electron l_z on |0>: 0.06739 hbar
basis-projected norm of sum l_z/r_N^3 on |0>: 0.21158 a.u.
mean of sum (x^2+y^2)/r_N^3: 1.204855 bohr^-1
parallel diamagnetic term: 32.0801 ppm
parallel paramagnetic term: -3.2e-17 ppm
parallel shielding from current: 32.0801 ppm
mean of sum (y^2+z^2)/r_N^3: 1.367581 bohr^-1
perpendicular diamagnetic term: 36.4128 ppm
perpendicular paramagnetic term: -4.1906 ppm
perpendicular sum of terms: 32.2222 ppm
perpendicular from current: 32.2222 ppm
finite field used: 1e-03 a.u.
state change / field, parallel, origin N: 4.09e-04 a.u.
state change / field, perpendicular, origin N: 3.11e-01 a.u.
off-axis gauge origin (bohr): (0.7, 0.0, 0.3)
basis-projected norm of L_z about it on |0>: 0.6623 hbar
its parallel paramagnetic term: 2.1e-14 ppm
its parallel diamagnetic term: 32.0801 ppm
extra off-axis charge: 0.5 e
position of extra charge (bohr): (1.5, 0.0, 0.8)
norm of L_z on that ground state: 0.1549 hbar
its zz paramagnetic term: -0.4674 ppm
|L_z| of spin-orbit admixture: 1.000000 hbar
all good
```
